# Passing Maxwell's Count Everywhere Does Not Make a 3D Network Rigid: test program

```python
"""
Result under test: the double banana (8 joints, 18 bars) obeys Maxwell's count
bars <= 3 n' - 6 in every subset of n' >= 3 joints, with equality for the whole,
yet its rigidity matrix has rank 17: one self-stress and one finite hinge motion.

Symbols: joints p q a b c d e f = 0..7; p and q form the hinge line.
R = rigidity matrix (bar extension = R @ displacement), lengths in nm,
bar_k = bar stiffness, contact_k = weak contact stiffness (N/m), mass per joint in u.
phi = twist of triangle def about the line pq, relative to triangle abc.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy.linalg import null_space
from scipy import constants as const

P, Q, A, B, C, D, E, F = range(8)


def banana(triangle):
    """Bars of one banana: a triangle, each corner joined to p and q."""
    return list(combinations(triangle, 2)) + [(h, t) for h in (P, Q) for t in triangle]


bars = banana((A, B, C)) + banana((D, E, F))
rewired = [bar for bar in bars if bar != (B, C)] + [(A, E)]
contacts = [(A, E), (B, D)]
grid_pos = np.array([[0, 0, 25], [0, 0, -25], [15, 15, 0], [15, -15, 0],
                     [35, 0, 0], [-15, -15, 0], [-15, 15, 0], [-35, 0, 0]])
pos = grid_pos / 100.0
bar_k, contact_k, mass_u, misfit = 100.0, 2.0, 60.0, 0.005
temperatures = (300.0, 673.0)


def lengths(x, links):
    return np.array([np.linalg.norm(x[i] - x[j]) for i, j in links])


def rigidity(x, links):
    matrix = np.zeros((len(links), 3 * len(x)))
    for row, (i, j) in enumerate(links):
        unit = (x[i] - x[j]) / np.linalg.norm(x[i] - x[j])
        matrix[row, 3*i:3*i+3] = unit
        matrix[row, 3*j:3*j+3] = -unit
    return matrix


def exact_rank(integer_pos, links):
    """Rank in exact integer arithmetic; rows are not normalized."""
    rows = []
    for i, j in links:
        row = [0] * (3 * len(integer_pos))
        for axis in range(3):
            diff = int(integer_pos[i][axis]) - int(integer_pos[j][axis])
            row[3*i+axis], row[3*j+axis] = diff, -diff
        rows.append(row)
    return sp.Matrix(rows).rank()


def subset_count(links):
    """Largest excess over 3n'-6, number of subsets tested, number that are tight."""
    excess = []
    for size in range(3, 9):
        for subset in combinations(range(8), size):
            inside = sum(i in subset and j in subset for i, j in links)
            excess.append(inside - (3 * size - 6))
    return max(excess), len(excess), excess.count(0)


# Maxwell count by enumeration, and the case formula for the number of bars
worst, n_subsets, n_tight = subset_count(bars)
worst_rewired = subset_count(rewired)[0]
assert worst == 0 and worst_rewired == 0 and len(bars) == len(rewired) == 18
for size in range(3, 9):
    for subset in combinations(range(8), size):
        s = set(subset)
        i, j, k = len(s & {A, B, C}), len(s & {D, E, F}), len(s & {P, Q})
        inside = sum(u in s and v in s for u, v in bars)
        assert inside == i*(i-1)//2 + j*(j-1)//2 + k*(i+j)

# exact ranks: example geometry, one random geometry, and changed networks
rng = np.random.default_rng(7)
random_grid = rng.integers(-50, 50, size=(8, 3))
rank = exact_rank(grid_pos, bars)
rank_random = exact_rank(random_grid, bars)
rank_with_pq = exact_rank(grid_pos, bars + [(P, Q)])
rank_rewired = exact_rank(grid_pos, rewired)
rank_one_banana = exact_rank(grid_pos[:5], banana((A, B, C)))
assert rank == rank_random == rank_with_pq == 17
assert rank_rewired == 18 and rank_one_banana == 9

# flat tetrahedra: p in the plane of abc only, then in the planes of both triangles
one_flat = [(0, 0, 0), (1, 2, 7), (3, 1, 0), (-2, 4, 0), (1, -5, 0),
            (4, 3, 2), (-3, -1, 4), (2, 2, -5)]
two_flat = one_flat[:5] + [(0, 3, 2), (0, -1, 4), (0, 2, -5)]
rank_one_flat, rank_two_flat = exact_rank(one_flat, bars), exact_rank(two_flat, bars)
assert rank_one_flat == 17 and rank_two_flat == 16


# kernel = six rigid motions + hinge velocity, in example and random geometry
def hinge_velocity(x):
    axis = (x[P] - x[Q]) / np.linalg.norm(x[P] - x[Q])
    velocity = np.zeros((8, 3))
    velocity[D:] = np.cross(axis, x[D:] - x[Q])
    return velocity


def affine_tensions(x):
    """Unit self-stress (bar tensions) from the affine dependence of each banana."""
    tension = []
    for triangle, sign in (((A, B, C), 1), ((D, E, F), -1)):
        members = (P, Q) + triangle
        weights = null_space(np.vstack([x[list(members)].T, np.ones(5)]))[:, 0]
        lam = dict(zip(members, weights))
        for i, j in banana(triangle):
            density = sign * lam[i] * lam[j] / (lam[P] * lam[Q])
            tension.append(density * np.linalg.norm(x[i] - x[j]))
    tension = np.array(tension)
    return tension / np.linalg.norm(tension)


for x in (pos, random_grid / 100.0):
    R = rigidity(x, bars)
    motions = [np.tile(axis, (8, 1)).ravel() for axis in np.eye(3)]
    motions += [np.cross(axis, x).ravel() for axis in np.eye(3)]
    motions = np.array(motions + [hinge_velocity(x).ravel()]).T
    assert np.linalg.matrix_rank(motions) == 7
    assert np.max(np.abs(R @ motions)) < 1e-12
    stress_svd = np.linalg.svd(R)[0][:, -1]
    assert abs(abs(stress_svd @ affine_tensions(x)) - 1) < 1e-9
self_stress = affine_tensions(pos)
assert np.min(np.abs(self_stress)) > 1e-3


def relax(x, links, rest):
    """Minimize the sum of squared bar extensions by Gauss-Newton steps."""
    x = x.copy()
    for _ in range(80):
        step = np.linalg.pinv(rigidity(x, links), rcond=1e-9) @ (lengths(x, links) - rest)
        x -= step.reshape(-1, 3)
    return x


# finite motion: a large straight step along the hinge velocity, then bars restored
rest = lengths(pos, bars)
twisted = relax(pos + 0.4 * hinge_velocity(pos), bars, rest)
length_error = np.max(np.abs(lengths(twisted, bars) - rest))
assert length_error < 1e-12
axis = (twisted[P] - twisted[Q]) / np.linalg.norm(twisted[P] - twisted[Q])
arm_a, arm_e = [v - axis * (v @ axis) for v in (twisted[A] - twisted[Q], twisted[E] - twisted[Q])]
cos_angle = arm_a @ arm_e / np.linalg.norm(arm_a) / np.linalg.norm(arm_e)
phi = np.arccos(cos_angle) - np.pi / 2
assert abs(phi) > 0.2
d0 = lengths(pos, contacts)[0]
d_twisted = lengths(twisted, contacts)


def contact_energy(angle):
    """Energy of both contacts along the hinge path, in N/m nm^2 = 1e-18 J."""
    return 2 * contact_k * d0**2 * (1 - np.cos(angle / 2))


direct_energy = 0.5 * contact_k * np.sum((d_twisted - d0)**2)
assert abs(direct_energy / contact_energy(phi) - 1) < 1e-8

# spectra
mass = mass_u * const.atomic_mass
R, Rc = rigidity(pos, bars), rigidity(pos, contacts)


def to_THz(stiffness):
    return np.sqrt(stiffness / mass) / (2 * np.pi) / 1e12


spectrum = np.linalg.eigvalsh(bar_k * R.T @ R)
R_rewired = rigidity(pos, rewired)
spectrum_rewired = np.linalg.eigvalsh(bar_k * R_rewired.T @ R_rewired)
n_zero = int(np.sum(np.abs(spectrum) < 1e-9 * bar_k))
n_zero_rewired = int(np.sum(np.abs(spectrum_rewired) < 1e-9 * bar_k))
assert n_zero == 7 and n_zero_rewired == 6

# hinge frequency with weak contacts: formula against full diagonalization
rho_squared = np.sum(pos[A:, :2]**2)
x_sum = np.sum(pos[A:D, 0])
inertia_over_mass = rho_squared / 4 - x_sum**2 / 8
hinge_stiffness = contact_k * d0**2 / 2


def hinge_eigenvalue(k_c):
    return np.linalg.eigvalsh(bar_k * R.T @ R + k_c * Rc.T @ Rc)[6]


def shortfall(k_c):
    return 1 - hinge_eigenvalue(k_c) / (k_c * d0**2 / 2 / inertia_over_mass)


assert 0 < shortfall(contact_k) < 0.2
assert abs(shortfall(contact_k / 10) / shortfall(contact_k / 100) - 10) < 1
nu_formula = to_THz(hinge_stiffness / inertia_over_mass)
nu_full = to_THz(hinge_eigenvalue(contact_k))

# thermal twist with rigid bars: harmonic formula against quadrature over the finite potential
angles = np.linspace(-np.pi / 2, np.pi / 2, 20001)
thermal = []
for T in temperatures:
    kT = const.k * T * 1e18
    weight = np.exp(-contact_energy(angles) / kT)
    rms = np.sqrt(np.sum(weight * angles**2) / np.sum(weight))
    harmonic = np.sqrt(kT / hinge_stiffness)
    assert abs(rms / harmonic - 1) < 0.03
    thermal.append((T, np.degrees(harmonic), np.degrees(rms)))
quantum_ratio = const.h * nu_full * 1e12 / (const.k * temperatures[0])

# prestress from one bar that is too long
bar_pa = bars.index((P, A))
to_meV = 1e-18 / const.e * 1e3


def stored_energy(links, delta):
    target = lengths(pos, links)
    target[links.index((P, A))] += delta
    relaxed = relax(pos, links, target)
    return 0.5 * bar_k * np.sum((lengths(relaxed, links) - target)**2), relaxed, target


def misfit_formula(delta):
    return 0.5 * bar_k * delta**2 * self_stress[bar_pa]**2


assert abs(stored_energy(bars, misfit / 50)[0] / misfit_formula(misfit / 50) - 1) < 0.01
energy_misfit, stressed, target = stored_energy(bars, misfit)
energy_rewired = stored_energy(rewired, misfit)[0]
assert energy_rewired < 1e-9 * energy_misfit
max_tension = bar_k * np.max(np.abs(lengths(stressed, bars) - target))


def gradient(flat):
    x = flat.reshape(-1, 3)
    return bar_k * rigidity(x, bars).T @ (lengths(x, bars) - target)


h = 1e-5
hessian = np.array([(gradient(stressed.ravel() + h * unit) - gradient(stressed.ravel() - h * unit))
                    / (2 * h) for unit in np.eye(24)])
stressed_spectrum = np.linalg.eigvalsh((hessian + hessian.T) / 2)
n_zero_stressed = int(np.sum(np.abs(stressed_spectrum) < 1e-6 * bar_k))
assert n_zero_stressed == 7 and stressed_spectrum[0] > -1e-6 * bar_k


# which bar graphs are squares of a bond graph (bonds plus second neighbours)?
def count_square_roots(n, links):
    codes = np.arange(2**len(links))
    none = np.zeros(len(codes), dtype=bool)
    bond = {}
    for bit, (i, j) in enumerate(links):
        bond[i, j] = bond[j, i] = (codes >> bit) & 1 == 1
    match = ~none
    for i, j in combinations(range(n), 2):
        near = bond.get((i, j), none).copy()
        for k in range(n):
            if k not in (i, j):
                near |= bond.get((i, k), none) & bond.get((k, j), none)
        match &= near == ((i, j) in bond)
    return int(np.sum(match))


roots_single = count_square_roots(5, banana((A, B, C)))
roots_double = count_square_roots(8, bars)
assert roots_single > 0 and roots_double == 0

print("COUNT AND RANK")
print("joints, bars, 3n-6:", len(pos), len(bars), 3 * len(pos) - 6)
print("subsets of 3 or more joints tested:", n_subsets)
print("largest excess over 3n'-6:", worst, "; tight subsets:", n_tight)
print("rank of one banana (9 bars):", rank_one_banana)
print("rank, example and random geometry:", rank, rank_random)
print("self-stresses:", len(bars) - rank, "; internal motions:", 18 - rank)
print("rank after adding bar pq (19 bars):", rank_with_pq)
print("rewired (bc moved to ae): excess", worst_rewired, ", rank", rank_rewired)
print("rank with one flat tetrahedron:", rank_one_flat)
print("rank with one flat tetrahedron in each banana:", rank_two_flat)
print("bond graphs whose square is one banana:", roots_single)
print("bond graphs whose square is the double banana:", roots_double)
print("EXAMPLE: INPUTS")
for name, xyz in zip("pqabcdef", pos):
    print(f"joint {name}: x, y, z = {xyz[0]:.2f}, {xyz[1]:.2f}, {xyz[2]:.2f} nm")
print(f"bar lengths: {rest.min():.3f} to {rest.max():.3f} nm")
print(f"bar stiffness {bar_k:.0f} N/m; contact stiffness {contact_k:.0f} N/m")
print(f"mass per joint {mass_u:.0f} u; contact length d0 {d0:.3f} nm")
print("EXAMPLE: BARS ONLY")
print("zero modes, double banana and rewired:", n_zero, n_zero_rewired)
print(f"double banana, lowest nonzero frequency: {to_THz(spectrum[7]):.3f} THz")
print(f"double banana, highest frequency: {to_THz(spectrum[-1]):.3f} THz")
print(f"rewired, lowest nonzero frequency: {to_THz(spectrum_rewired[6]):.3f} THz")
print(f"finite twist reached: {np.degrees(phi):.2f} deg")
print(f"largest bar length error after twist: {length_error:.0e} nm")
print(f"distances ae, bd after twist: {d_twisted[0]:.4f}, {d_twisted[1]:.4f} nm")
print("EXAMPLE: NEGLECTED EFFECTS")
print(f"sum of rho^2: {rho_squared:.4f} nm^2; X: {x_sum:.3f} nm")
print(f"effective hinge inertia: {mass_u * inertia_over_mass:.4f} u nm^2")
print(f"hinge stiffness: {hinge_stiffness * 1e-18 / const.e:.4f} eV/rad^2")
print(f"hinge frequency, formula: {nu_formula:.4f} THz")
print(f"hinge frequency, full diagonalization: {nu_full:.4f} THz")
print(f"the same as wavenumber: {nu_full * 1e12 / const.c / 100:.2f} cm^-1")
for T, harmonic, rms in thermal:
    print(f"rms twist with rigid bars at {T:.0f} K: harmonic {harmonic:.2f}, quadrature {rms:.2f} deg")
print(f"h nu / kT at {temperatures[0]:.0f} K: {quantum_ratio:.3f}")
print(f"misfit of bar pa: {misfit:.3f} nm; |t| on pa: {abs(self_stress[bar_pa]):.4f}")
print(f"smallest |t| on any bar: {np.min(np.abs(self_stress)):.4f}")
print(f"misfit energy, formula: {misfit_formula(misfit) * to_meV:.4f} meV")
print(f"misfit energy, relaxed network: {energy_misfit * to_meV:.4f} meV")
print(f"misfit energy, rewired network: {energy_rewired * to_meV:.0e} meV")
print(f"largest bar force from misfit: {max_tension:.4f} nN")
print("zero modes of the prestressed double banana:", n_zero_stressed)
print("verified")
```

Running it gives:

```
COUNT AND RANK
joints, bars, 3n-6: 8 18 18
subsets of 3 or more joints tested: 219
largest excess over 3n'-6: 0 ; tight subsets: 21
rank of one banana (9 bars): 9
rank, example and random geometry: 17 17
self-stresses: 1 ; internal motions: 1
rank after adding bar pq (19 bars): 17
rewired (bc moved to ae): excess 0 , rank 18
rank with one flat tetrahedron: 17
rank with one flat tetrahedron in each banana: 16
bond graphs whose square is one banana: 18
bond graphs whose square is the double banana: 0
EXAMPLE: INPUTS
joint p: x, y, z = 0.00, 0.00, 0.25 nm
joint q: x, y, z = 0.00, 0.00, -0.25 nm
joint a: x, y, z = 0.15, 0.15, 0.00 nm
joint b: x, y, z = 0.15, -0.15, 0.00 nm
joint c: x, y, z = 0.35, 0.00, 0.00 nm
joint d: x, y, z = -0.15, -0.15, 0.00 nm
joint e: x, y, z = -0.15, 0.15, 0.00 nm
joint f: x, y, z = -0.35, 0.00, 0.00 nm
bar lengths: 0.250 to 0.430 nm
bar stiffness 100 N/m; contact stiffness 2 N/m
mass per joint 60 u; contact length d0 0.300 nm
EXAMPLE: BARS ONLY
zero modes, double banana and rewired: 7 6
double banana, lowest nonzero frequency: 1.127 THz
double banana, highest frequency: 10.786 THz
rewired, lowest nonzero frequency: 0.470 THz
finite twist reached: 21.02 deg
largest bar length error after twist: 6e-17 nm
distances ae, bd after twist: 0.3497, 0.2402 nm
EXAMPLE: NEGLECTED EFFECTS
sum of rho^2: 0.4250 nm^2; X: 0.650 nm
effective hinge inertia: 3.2063 u nm^2
hinge stiffness: 0.5617 eV/rad^2
hinge frequency, formula: 0.6544 THz
hinge frequency, full diagonalization: 0.6502 THz
the same as wavenumber: 21.69 cm^-1
rms twist with rigid bars at 300 K: harmonic 12.29, quadrature 12.33 deg
rms twist with rigid bars at 673 K: harmonic 18.41, quadrature 18.53 deg
h nu / kT at 300 K: 0.104
misfit of bar pa: 0.005 nm; |t| on pa: 0.2066
smallest |t| on any bar: 0.2066
misfit energy, formula: 0.3332 meV
misfit energy, relaxed network: 0.3325 meV
misfit energy, rewired network: 6e-27 meV
largest bar force from misfit: 0.0344 nN
zero modes of the prestressed double banana: 7
verified
```
